# Appendix: The lowest Bloch state and the minimum of the lowest band

## 1. Premises and conventions

One electron moves in $d=1$, 2 or 3 dimensions with the Hamiltonian

$$H=-\frac{\hbar^2}{2M}\nabla^2+V(\mathbf r),\qquad V(\mathbf r+\mathbf T)=V(\mathbf r)\tag{A1}$$

for every lattice vector $\mathbf T$. The premises are these.

- $M$ is a positive constant: the electron mass for an electron in a crystal potential, or an isotropic effective mass for an envelope function.
- $V$ is real and local, which means that it acts by multiplication. There is no magnetic field and no spin-orbit coupling. Spin is left out, so degeneracy refers to orbital states.
- $V$ is smooth. For $d=3$ it may also have finitely many attractive Coulomb points per cell, near each of which $V=-C/|\mathbf r-\mathbf R|$ plus a smooth function, with $C>0$. In both cases $V$ is bounded above.

A Bloch function of wave vector $\mathbf k$ obeys $\psi(\mathbf r+\mathbf T)=e^{i\mathbf k\cdot\mathbf T}\psi(\mathbf r)$, or equivalently $\psi=e^{i\mathbf k\cdot\mathbf r}u$ with periodic $u$. Integrals run over one primitive cell $\Omega$. For a Bloch function both $|\psi|^2$ and $|\nabla\psi|^2$ are periodic, so the energy quotient

$$\mathcal E[\psi]=\frac{\int_\Omega\left(\frac{\hbar^2}{2M}|\nabla\psi|^2+V|\psi|^2\right)d^dr}{\int_\Omega|\psi|^2\,d^dr}\tag{A2}$$

does not depend on the choice of cell.

Three standard facts are used under these premises. First, the spectrum at fixed $\mathbf k$ is discrete and bounded below, and its lowest eigenvalue is

$$E_1(\mathbf k)=\min_{\psi}\mathcal E[\psi],\tag{A3}$$

where $\psi$ runs over the nonzero Bloch functions of wave vector $\mathbf k$ with square-integrable gradient on $\Omega$. Second, every function that attains the minimum is an eigenfunction. Third, eigenfunctions are continuous with bounded gradient, and they are smooth away from the Coulomb points.

The claims to be proved are:

1. The lowest state at $\mathbf k=0$ is nondegenerate, can be chosen positive everywhere, and is invariant under the whole space group of $V$.
2. $E_1(\mathbf k)>E_1(0)$ unless $\mathbf k$ is a reciprocal lattice vector.

## 2. Taking the modulus does not raise the energy

Where $\psi\neq0$, differentiation of $|\psi|^2=\psi^*\psi$ gives $|\psi|\nabla|\psi|=\mathrm{Re}(\psi^*\nabla\psi)$. Since $|\psi|^2|\nabla\psi|^2=|\psi^*\nabla\psi|^2$ is the sum of the squares of the real and imaginary parts,

$$|\nabla\psi|^2-\big|\nabla|\psi|\big|^2=\frac{|\mathrm{Im}(\psi^*\nabla\psi)|^2}{|\psi|^2}\ \ge 0.\tag{A4}$$

On the set where $\psi=0$, the weak gradient of $|\psi|$ vanishes almost everywhere, so $\big|\nabla|\psi|\big|\le|\nabla\psi|$ holds almost everywhere in the cell.

Now let $\psi_{\mathbf k}$ be a lowest state at $\mathbf k$. The phase factor $e^{i\mathbf k\cdot\mathbf T}$ has modulus one, so $|\psi_{\mathbf k}|$ is periodic and is an admissible trial function at $\mathbf k=0$. The potential term and the norm in (A2) contain $|\psi|^2$ alone and are unchanged when $\psi$ is replaced by $|\psi|$. Therefore

$$E_1(0)\le\mathcal E\big[|\psi_{\mathbf k}|\big]\le\mathcal E[\psi_{\mathbf k}]=E_1(\mathbf k).\tag{A5}$$

This proves the weak form of claim 2. The strict form needs the absence of zeros, which is shown next.

## 3. A nonnegative lowest periodic state has no zero

Let $u\ge0$ be a lowest periodic state. The Schrödinger equation reads

$$\nabla^2u=v\,u,\qquad v=\frac{2M}{\hbar^2}\,[V-E_1(0)]\le K,$$

with some constant $K>0$, because $V$ is bounded above. Suppose that $u(\mathbf r_0)=0$. Let $m(\rho)$ be the mean of $u$ over the sphere of radius $\rho$ about $\mathbf r_0$ (a circle for $d=2$, two points for $d=1$), and let $\sigma_d$ be the area of the unit sphere. Gauss's theorem in the ball $B_\rho$ gives

$$m'(\rho)=\frac{1}{\sigma_d\,\rho^{d-1}}\int_{B_\rho}\nabla^2u\;d^dr\ \le\ \frac{K}{\rho^{d-1}}\int_0^\rho s^{d-1}m(s)\,ds .\tag{A6}$$

Coulomb points do not disturb this step. If small spheres are cut out around them, the flux of $\nabla u$ through these spheres vanishes with their area, since the gradient is bounded, and $\nabla^2u$ is integrable there. The finitely many radii at which the sphere itself meets such a point do not affect the integration over $\rho$ that follows.

Let $\mu$ be the maximum of $m$ on $0\le\rho\le\rho_0$. Replacing $m(s)$ by $\mu$ in (A6) gives $m'(\rho)\le K\mu\rho/d$. Since $m(0)=u(\mathbf r_0)=0$, integration yields

$$m(\rho)\le\frac{K\rho^2}{2d}\,\mu\qquad(0\le\rho\le\rho_0).\tag{A7}$$

Choose $\rho_0$ such that $K\rho_0^2=d$. Then (A7) implies $\mu\le\mu/2$, and because $\mu\ge0$, it follows that $\mu=0$. A continuous nonnegative function whose spherical means vanish is zero on those spheres, so $u=0$ throughout the ball of radius $\rho_0$.

The radius $\rho_0$ does not depend on $\mathbf r_0$. The argument can thus be repeated from any point of the ball, and repeated steps reach every point of space. Hence $u$ vanishes identically, which contradicts its being a state. So $u>0$ everywhere.

## 4. Nondegeneracy and symmetry at $\mathbf k=0$

Let $\psi$ be any lowest periodic state, real or complex. For $\mathbf k=0$ both ends of (A5) are equal, so $|\psi|$ also attains the minimum and is a lowest periodic state. By Section 3, $|\psi|>0$. Thus no lowest periodic state has a zero, and $u_0=|\psi|$ is a positive one.

**Nondegeneracy.** Suppose that $\psi_1$ and $\psi_2$ are linearly independent lowest periodic states. For a fixed point $\mathbf r_0$, the combination

$$\psi_2(\mathbf r_0)\,\psi_1(\mathbf r)-\psi_1(\mathbf r_0)\,\psi_2(\mathbf r)$$

is not identically zero, since its coefficients are nonzero. It is a lowest periodic state, yet it vanishes at $\mathbf r_0$. This contradicts the absence of zeros, so the lowest level at $\mathbf k=0$ is nondegenerate.

**Symmetry.** Let $g$ be an operation of the space group of $V$, with or without a fractional translation, and let $(gu_0)(\mathbf r)=u_0(g^{-1}\mathbf r)$. The kinetic energy is invariant under rotations, reflections and translations, and $V$ is invariant under $g$. Hence $gu_0$ is a lowest periodic state, and nondegeneracy gives $gu_0=\lambda u_0$. Both functions have the same norm, so $|\lambda|=1$. Both are positive, so $\lambda=1$. The state $u_0$ therefore belongs to the identity representation, and claim 1 is proved.

**Nodes of the other states.** Any other real periodic eigenfunction $w$ can be chosen orthogonal to $u_0$. From $\int_\Omega u_0w\,d^dr=0$ and $u_0>0$ it follows that $w$ takes both signs.

## 5. The minimum is strict

Suppose that $E_1(\mathbf k)=E_1(0)$ for some $\mathbf k$. Then equality holds throughout (A5), and $|\psi_{\mathbf k}|$ is a lowest periodic state. By Section 3 it has no zero. Integrating (A4) over the cell, equality of the two energies requires $\mathrm{Im}(\psi_{\mathbf k}^*\nabla\psi_{\mathbf k})=0$ away from the Coulomb points. The gradient of the phase factor is

$$\nabla\frac{\psi_{\mathbf k}}{|\psi_{\mathbf k}|}=i\,\frac{\psi_{\mathbf k}}{|\psi_{\mathbf k}|}\,\frac{\mathrm{Im}(\psi_{\mathbf k}^*\nabla\psi_{\mathbf k})}{|\psi_{\mathbf k}|^2}=0 .\tag{A8}$$

The phase factor is continuous, and for $d=3$ space remains connected when isolated points are removed, so the phase factor is constant. Consequently $\psi_{\mathbf k}$ is a constant times a periodic function and is itself periodic. The Bloch condition then demands $e^{i\mathbf k\cdot\mathbf T}=1$ for every $\mathbf T$, so $\mathbf k$ is a reciprocal lattice vector.

Conversely, if $\mathbf k$ is a reciprocal lattice vector, the Bloch condition is that of $\mathbf k=0$, and the energies agree. This proves claim 2.

## 6. Bounds on the rise of the band

The positive state also bounds the size of $E_1(\mathbf k)-E_1(0)$. Since $u_0$ is continuous, periodic and positive, it has a positive minimum, and every admissible Bloch function can be written as $\psi=u_0f$, where $f$ is a Bloch function of the same $\mathbf k$. The product rule gives

$$|\nabla(u_0f)|^2=u_0^2|\nabla f|^2+\nabla\cdot\left(|f|^2u_0\nabla u_0\right)-|f|^2u_0\nabla^2u_0 .\tag{A9}$$

The function $|f|^2$ is periodic, so the divergence integrates to zero over the cell. In the last term, $\frac{\hbar^2}{2M}\nabla^2u_0=[V-E_1(0)]u_0$. Insertion into (A2) cancels $V$ and leaves

$$\mathcal E[u_0f]-E_1(0)=\frac{\hbar^2}{2M}\,\frac{\int_\Omega u_0^2|\nabla f|^2\,d^dr}{\int_\Omega u_0^2|f|^2\,d^dr}.\tag{A10}$$

Let $q(\mathbf k)=\min_{\mathbf G}|\mathbf k+\mathbf G|$ be the distance from $\mathbf k$ to the nearest reciprocal lattice vector.

*Upper bound.* Take $f=e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}$ with the $\mathbf G$ that attains $q$. Then $|\nabla f|^2=q^2$ and $|f|^2=1$, and the right side of (A10) is $\hbar^2q^2/2M$.

*Lower bound.* Expand $f=\sum_{\mathbf G}f_{\mathbf G}e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}$. Parseval's theorem gives $\int_\Omega|\nabla f|^2\ge q^2\int_\Omega|f|^2$. In (A10), replace $u_0^2$ by its minimum in the numerator and by its maximum in the denominator.

Together,

$$s\,\frac{\hbar^2q(\mathbf k)^2}{2M}\ \le\ E_1(\mathbf k)-E_1(0)\ \le\ \frac{\hbar^2q(\mathbf k)^2}{2M},\qquad s=\left(\frac{\min u_0}{\max u_0}\right)^2 .\tag{A11}$$

The lower bound is positive unless $\mathbf k$ is a reciprocal lattice vector, which confirms claim 2 by a second route.

Near $\mathbf k=0$ the nondegenerate level is analytic in $\mathbf k$, and (A11) excludes a linear term. Writing the quadratic term along a given direction as $\hbar^2k^2/2M_b$, division of (A11) by $k^2$ gives $M\le M_b\le M/s$. The band mass at the minimum is thus at least $M$.

## 7. Numerical illustration: an electron layer under a periodic gate array

Consider a model semiconductor channel in which a two-dimensional electron layer lies under a square array of gates. The envelope function obeys (A1) with $d=2$. The assumed parameters are an effective mass $M=$ 0.2 $m_e$ and an array period $a=$ 40 nm. With $g=2\pi/a$, the energy unit is

$$W=\frac{\hbar^2g^2}{2M}=\text{4.70}\ \text{meV}.$$

The gate potential is assumed to have a form for which the positive state is known in closed form. With $X=gx$ and $Y=gy$, let

$$u_0=\exp\left[-\beta_1(\cos X+\cos Y)-\beta_2\cos X\cos Y\right],\tag{A12}$$

with assumed values $\beta_1=$ 0.3 and $\beta_2=$ 0.1. Setting $V=\frac{\hbar^2}{2M}\nabla^2u_0/u_0$ makes $u_0$ an eigenfunction of energy zero. Differentiation gives

$$\begin{aligned}\frac{V}{W}={}&\sin^2X\,(\beta_1+\beta_2\cos Y)^2+\sin^2Y\,(\beta_1+\beta_2\cos X)^2\\&+\beta_1(\cos X+\cos Y)+2\beta_2\cos X\cos Y .\end{aligned}\tag{A13}$$

This potential is real, smooth and periodic. It equals 3.76 meV at the cell corner $X=Y=0$ and −1.88 meV at the cell centre $X=Y=\pi$.

The derivation of (A10) uses of $u_0$ its positivity, its periodicity and its Schrödinger equation. Applied to (A12) at $\mathbf k=0$, it shows that no periodic function has an energy quotient below zero. Hence (A12) is the lowest state and $E_1(0)=0$.

The factor $s$ follows from the extrema of $u_0$. The exponent in (A12) is linear in $\cos X$ at fixed $\cos Y$ and vice versa, so its extrema lie where both cosines are $\pm1$. The values there are $-2\beta_1-\beta_2$, $\beta_2$ and $2\beta_1-\beta_2$. Since $0<\beta_2<\beta_1$, the first is the smallest and the last is the largest, and

$$s=e^{-8\beta_1}=\text{0.0907}.$$

For other wave vectors, write $\mathbf k=g\boldsymbol\kappa$ and expand $\psi$ in the plane waves $e^{ig(\boldsymbol\kappa+\mathbf n)\cdot\mathbf r}$ with integers $n_x,n_y$ from $-4$ to 4. The coefficients $c_{\mathbf n}$ obey

$$W|\boldsymbol\kappa+\mathbf n|^2c_{\mathbf n}+\sum_{\mathbf n'}V_{\mathbf n-\mathbf n'}c_{\mathbf n'}=E\,c_{\mathbf n},\tag{A14}$$

where $V_{\mathbf n}$ are the Fourier coefficients of (A13). The lowest eigenvalues are listed with the bounds of (A11). All listed points lie in the first Brillouin zone or on its boundary, so $q=|\mathbf k|$.

| $(\kappa_x,\kappa_y)$ | Lower bound (meV) | $E_1(\mathbf k)-E_1(0)$ (meV) | Upper bound (meV) |
|---|---|---|---|
| $(0,0)$ | 0 | 0 | 0 |
| $(1/4,0)$ | 0.0267 | 0.243 | 0.294 |
| $(1/2,0)$ | 0.107 | 0.655 | 1.18 |
| $(1/2,1/2)$ | 0.213 | 1.41 | 2.35 |

The diagonalisation at $\mathbf k=0$ reproduces the energy zero of the closed form (A12), and the next periodic level lies 4.51 meV above it, as nondegeneracy requires. At $\boldsymbol\kappa=(1,0)$, a reciprocal lattice vector, the lowest eigenvalue returns to zero within the numerical tolerance. At the three other listed points the energy lies above $E_1(0)$ and between its two bounds.